# The Bohm criterion for a plasma with several ion species

A sheath next to a wafer or chamber wall needs positive space charge. This requirement sets a lower bound on the ion speeds at the sheath edge. With several cold, singly charged ion species the bound is a single inequality for all the speeds together:

$$
\sum_j \frac{n_j}{n_e}\,\frac{kT_e}{M_j u_j^2}\le 1 .
$$

Here $n_j$, $M_j$ and $u_j$ are the density, mass and directed speed of species $j$, $n_e$ is the electron density and $T_e$ the electron temperature. Densities and speeds written this way are values at the sheath edge. The text derives the inequality, shows that it is both necessary and sufficient, and works out two sets of speeds that meet it with equality. The illustration is a model plasma with Ti$^+$ and N$_2^+$ ions, as in reactive titanium nitride deposition.

## Premises and conventions

1. The sheath is planar, steady and unmagnetised. The coordinate $x$ increases towards the wall, and all $u_j$ are positive.
2. The charged particles are electrons and positive ions of charge $+e$. Each ion species is cold: at a given $x$ all its ions have the same velocity.
3. Inside the sheath there are no collisions, no ionisation and no recombination.
4. The potential $\phi$ is zero at the sheath edge and negative inside the sheath. The electrons follow the Boltzmann relation, with local density $n_e\exp(e\phi/kT_e)$.
5. The sheath is thin compared with the plasma in front of it. On the scale of the Debye length the edge therefore lies at $x\to-\infty$, where the potential and the field both tend to zero and the plasma is neutral, $\sum_j n_j=n_e$.
6. The potential falls monotonically from the edge to the wall.

Four dimensionless quantities shorten the algebra:

$$
\chi=-\frac{e\phi}{kT_e},\qquad \xi=\frac{x}{\lambda_D},\qquad \alpha_j=\frac{n_j}{n_e},\qquad w_j=\frac{M_ju_j^2}{kT_e},
$$

with $\lambda_D^2=\varepsilon_0kT_e/(n_ee^2)$. Thus $\chi\ge 0$ in the sheath, and neutrality at the edge reads $\sum_j\alpha_j=1$.

## Step 1: ion density inside the sheath

Let $v_j$ and $N_j$ be the local speed and density of species $j$. Without collisions, each ion conserves its energy:

$$
\tfrac12M_jv_j^2=\tfrac12M_ju_j^2+kT_e\,\chi .
$$

Dividing by $\tfrac12M_ju_j^2$ and taking the root gives

$$
v_j=u_j\sqrt{1+\frac{2\chi}{w_j}} .
$$

Without ionisation or recombination the flux of each species is constant, $N_jv_j=n_ju_j$. Hence

$$
\frac{N_j}{n_e}=\alpha_j\left(1+\frac{2\chi}{w_j}\right)^{-1/2}.
$$

The ions speed up towards the wall, so their density falls.

## Step 2: Poisson's equation

Poisson's equation is

$$
\varepsilon_0\frac{d^2\phi}{dx^2}=-e\left(\sum_jN_j-n_ee^{e\phi/kT_e}\right).
$$

Substituting $\phi=-kT_e\chi/e$ and $x=\lambda_D\xi$, and dividing by $-en_e$, gives

$$
\frac{d^2\chi}{d\xi^2}=\rho(\chi),\qquad
\rho(\chi)=\sum_j\alpha_j\left(1+\frac{2\chi}{w_j}\right)^{-1/2}-e^{-\chi}.
$$

The function $\rho$ is the net charge density in units of $en_e$. It vanishes at $\chi=0$ because the edge is neutral.

## Step 3: first integral

Multiply both sides by $d\chi/d\xi$. The left side becomes the derivative of $\tfrac12(d\chi/d\xi)^2$. Integrating from the edge, where $\chi$ and $d\chi/d\xi$ vanish, yields

$$
\frac12\left(\frac{d\chi}{d\xi}\right)^2=G(\chi)=\int_0^\chi\rho(\chi')\,d\chi' .
$$

The integral is elementary:

$$
G(\chi)=\sum_j\alpha_jw_j\left[\sqrt{1+\frac{2\chi}{w_j}}-1\right]+e^{-\chi}-1 .
$$

The left side is a square, so $G$ cannot be negative at any potential that occurs in the sheath.

## Step 4: the inequality is necessary

For small $\chi$ the two parts of the charge density expand as

$$
\sum_j\alpha_j\left(1+\frac{2\chi}{w_j}\right)^{-1/2}=1-S\chi+O(\chi^2),\qquad
e^{-\chi}=1-\chi+O(\chi^2),
$$

with

$$
S=\sum_j\frac{\alpha_j}{w_j}=\sum_j\frac{n_j}{n_e}\frac{kT_e}{M_ju_j^2}.
$$

Subtracting and integrating gives

$$
G(\chi)=\tfrac12(1-S)\chi^2+O(\chi^3).
$$

Suppose $S>1$. Then $G$ is negative for all sufficiently small positive $\chi$. The potential is continuous and starts from $\chi=0$, so it would have to pass through these forbidden values on its way to the wall. No such sheath exists. Therefore $S\le1$, which is the stated criterion.

The expansion also gives its meaning. For a small potential drop, $S$ is the relative loss of ion density per unit of $\chi$, while the relative loss of electron density is 1. The ions must not thin out faster than the electrons. Slow ions gain a larger fraction of their speed from a given drop, so they contribute most to $S$ for a given mass and density.

## Step 5: the inequality is sufficient

It remains to show that $S\le1$ secures a sheath at every wall potential, including the marginal case $S=1$, where the quadratic term of $G$ vanishes.

Fix $\chi>0$ and consider $f(s)=(1+2\chi s)^{-1/2}$ for $s>0$. Its second derivative is

$$
f''(s)=3\chi^2(1+2\chi s)^{-5/2}>0,
$$

so $f$ is convex. The weights $\alpha_j$ are positive and add up to 1. Jensen's inequality, applied with $s_j=1/w_j$, gives

$$
\sum_j\alpha_j f(1/w_j)\ge f\!\left(\sum_j\frac{\alpha_j}{w_j}\right)=(1+2\chi S)^{-1/2}.
$$

Since $S\le1$ and $f$ decreases with $s$, the right side is at least $(1+2\chi)^{-1/2}$. Moreover $e^{2\chi}>1+2\chi$ for $\chi>0$, which means $(1+2\chi)^{-1/2}>e^{-\chi}$. Together,

$$
\rho(\chi)\ge(1+2\chi)^{-1/2}-e^{-\chi}>0\qquad(\chi>0).
$$

The space charge is positive throughout the sheath. Its integral $G$ is then positive too, and the equation

$$
\frac{d\chi}{d\xi}=\sqrt{2G(\chi)}>0
$$

describes a monotonic profile up to any chosen wall potential.

The profile must also join the edge at $\xi\to-\infty$, as premise 5 demands. Use $\sqrt{1+y}-1\le y/2$ and $e^{-\chi}\le1-\chi+\chi^2/2$, both valid for non-negative arguments. They give

$$
G(\chi)\le\sum_j\alpha_j\chi-\chi+\tfrac12\chi^2=\tfrac12\chi^2,
$$

so $d\chi/d\xi\le\chi$. The distance between a small value $\chi=\epsilon$ and a fixed value $\chi_1$ is then at least $\ln(\chi_1/\epsilon)$ Debye lengths. It grows without bound as $\epsilon\to0$, as required.

## Step 6: what equality leaves open

Define the single-species Bohm speed $c_j=\sqrt{kT_e/M_j}$. The marginal condition $S=1$ becomes

$$
\sum_j\alpha_j\frac{c_j^2}{u_j^2}=1 .
$$

With one species this gives $u_1=c_1$. With two species it is one equation for two speeds. For any $u_1>\sqrt{\alpha_1}\,c_1$ it is solved by

$$
u_2^2=\frac{\alpha_2c_2^2}{1-\alpha_1c_1^2/u_1^2}.
$$

A larger $u_1$ goes with a smaller $u_2$. A second statement, about the motion in front of the sheath, is needed to select one pair. Two such statements follow. In both, the edge is taken to be marginal, $S=1$, as an additional premise.

### Case A: a common collisionless drop

Let all ions start from rest at the same potential, a height $U$ above the edge potential, and reach the edge without collisions. Energy conservation gives

$$
\tfrac12M_ju_j^2=eU
$$

for every species. All $w_j$ therefore equal $2eU/kT_e$, and

$$
S=\frac{kT_e}{2eU}\sum_j\alpha_j=\frac{kT_e}{2eU}.
$$

Setting $S=1$ yields

$$
eU=\tfrac12kT_e,\qquad u_j=c_j=\sqrt{\frac{kT_e}{M_j}} .
$$

Each species arrives at its own Bohm speed, whatever the composition.

### Case B: a common speed at the edge

Now let strong ion–ion friction in front of the sheath have removed the speed difference by the time the ions reach the edge. The equal speeds are a premise here, not the solution of a particular friction law. Inside the sheath, premise 3 still holds and the species move independently. With $u_j=u$ for all $j$,

$$
S=\frac{kT_e}{u^2}\sum_j\frac{\alpha_j}{M_j}=1,
$$

and the common speed is

$$
u=c_s,\qquad c_s^2=kT_e\sum_j\frac{n_j}{n_e}\frac1{M_j}=\sum_j\alpha_jc_j^2 .
$$

The square $c_s^2$ is a weighted mean of the $c_j^2$. For two different masses, $c_s$ thus lies between the two individual Bohm speeds: the heavy ions are faster than in case A and the light ions slower.

### Why the collisionless sheath matters in case B

Suppose instead that friction kept the speeds equal inside the sheath as well. With one local speed $v$, flux conservation makes all densities fall in the same proportion, so the composition stays fixed. Add the momentum equations of all species. The friction forces cancel in pairs, and what remains is

$$
\bar M\,v\frac{dv}{dx}=-e\frac{d\phi}{dx},\qquad \bar M=\sum_j\alpha_jM_j .
$$

This is the motion of a single species of mass $\bar M$, for which the criterion reads $u^2\ge kT_e/\bar M$. For two species,

$$
\left(\frac{\alpha_1}{M_1}+\frac{\alpha_2}{M_2}\right)\bar M=1+\alpha_1\alpha_2\frac{(M_1-M_2)^2}{M_1M_2}\ge1 ,
$$

so this threshold is at most $c_s^2$. The mean of the inverse masses belongs to ions that move independently in the sheath; the inverse of the mean mass belongs to ions locked together there.

## Step 7: fluxes to the wall

The flux of each species is conserved in the sheath, so the edge flux $\Gamma_j=n_ju_j$ also reaches the wall. For equal edge densities the total fluxes in the two cases are

$$
\Gamma_A=n_e\sum_j\alpha_jc_j,\qquad \Gamma_B=n_ec_s .
$$

For two species, expanding the squares and using $\alpha_1+\alpha_2=1$ gives

$$
\frac{\Gamma_B^2-\Gamma_A^2}{n_e^2}=\alpha_1\alpha_2(c_1-c_2)^2\ge0 .
$$

The common speed gives the larger total flux whenever the masses differ. The composition of the flux changes as well. The share of species 1 is

$$
\frac{\alpha_1c_1}{\alpha_1c_1+\alpha_2c_2}\ \text{in case A},\qquad \alpha_1\ \text{in case B}.
$$

If species 1 is the heavier one, $c_1<c_2$, and its share in case A is below its density fraction.

## Numerical illustration: Ti⁺ and N₂⁺

Consider a model deposition plasma whose positive ions are Ti$^+$ and N$_2^+$. The masses are 47.867 amu and 28.014 amu. The assumed parameters are $kT_e$ = 3 eV, an edge electron density of 10¹⁰ cm$^{-3}$ and a Ti$^+$ density fraction of 0.4. Neutrality makes the N$_2^+$ fraction 0.60.

The formulas of steps 6 and 7 give:

| Quantity | Case A: common drop | Case B: common speed |
|---|---|---|
| Ti⁺ speed at the edge (m/s) | 2460 | 2940 |
| N₂⁺ speed at the edge (m/s) | 3210 | 2940 |
| Ti⁺ directed energy at the edge (eV) | 1.50 | 2.14 |
| N₂⁺ directed energy at the edge (eV) | 1.50 | 1.25 |
| Ti⁺ share of the ion flux | 0.338 | 0.4 |
| Total ion current density (A/m²) | 4.67 | 4.70 |

Both columns satisfy $S=1$. By contrast, let both species enter at the Bohm speed of Ti$^+$ alone. Then

$$
S=\alpha_{\mathrm{Ti}}+\alpha_{\mathrm{N_2}}\frac{M_{\mathrm{Ti}}}{M_{\mathrm{N_2}}},
$$

which is 1.43 and violates the criterion. The first integral shows the failure directly: at $\chi$ = 0.1 it gives $G$ = −0.00139, a negative value for a square. At the same $\chi$, case B gives the positive value 3.04 × 10⁻⁴.

If the two species were locked together inside the sheath as well, the threshold speed would be 2840 m/s, below the 2940 m/s of case B.

Going from case A to case B at fixed edge densities raises the total ion current by 0.80 percent. The Ti$^+$ flux rises by 19.4 percent, and the N$_2^+$ flux falls by 8.67 percent. In this model the friction premise therefore changes the metal-to-nitrogen ratio of the ion flux much more than it changes the total current.